**Gaussian planarization kernel from a density boundary**

The program tests the relation \(W=2\Phi^{-1}(0.9)\,\sigma=2.5631\,\sigma\), where \(W\) is the 10-to-90 percent width of the effective density across a straight boundary, \(\sigma\) is the kernel's standard deviation per axis and \(\Phi\) is the standard normal distribution function. It asserts that a half-plane integral in polar coordinates reproduces the factor, and that a two-dimensional convolution of an explicit line pattern reproduces the width within 0.01 mm. It also asserts that time-stepped polishing agrees with the thickness law after clearing and with the different width found before clearing. Further assertions cover an oblique scan, the Fourier series for finite blocks and the error formula, which is compared with random sampling. For crossings at 7.95 mm and 12.05 mm the output gives \(W=4.10\) mm and \(\sigma=1.60\) mm, with an uncertainty of 0.05 mm for 5 nm thickness noise. The same recipe returns 1.52 mm if polishing stops at 0.6 min, and 0.92 mm if the blocks are only 4 mm wide. The output also lists the width factors of a uniform disk and an exponential kernel, and the apparent \(\sigma\) for one case of gradual pad contact and one of levelling towards the mean height of the whole scan. Both shifts are about 0.1 percent, but this doesn't bound the effect of a real pad: levelling towards a local mean over a few millimetres can change the inferred \(\sigma\) by several percent.

## Numerical verification

```python
"""
Result under test: a Gaussian planarization kernel of per-axis standard
deviation sigma turns a straight boundary between two layout densities into
a normal-distribution step, whose 10-to-90 percent width is
W = 2*Phi^-1(0.9)*sigma = 2.5631*sigma. Hence sigma = W/2.5631.
After local steps are cleared, oxide thickness is affine in effective density
and has the same width; before clearing it is not.
Lengths along the wafer are in mm, thicknesses in nm, times in min.
"""
import numpy as np
from scipy.integrate import quad
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.stats import norm

# Example inputs: round values of roughly typical size for oxide polishing
rho_low, rho_high = 0.20, 0.80
step0, z_start = 800.0, 2000.0
blanket_rate, polish_time = 200.0, 4.0
x10_read, x90_read = 7.95, 12.05
block_width, pitch = 12.0, 0.25
thickness_noise = 5.0
scan_angle_deg = 20.0
contact_height = 100.0       # step below which the pad touches recesses
levelling_height = 5000.0    # height difference that doubles the pressure
early_time = 0.6

z90 = norm.ppf(0.9)
factor = 2 * z90
width = x90_read - x10_read
sigma = width / factor
boundary = 0.5 * (x10_read + x90_read)


# Kernel weight beyond a straight line, integrated in polar coordinates
def weight_beyond(d, kernel, r_max):
    return quad(lambda r: 2 * r * kernel(r) * np.arccos(min(1.0, d / r)),
                d, r_max, limit=200)[0]


def kernel_width(q, kernel, r_max):
    return 2 * brentq(lambda d: weight_beyond(d, kernel, r_max) - q,
                      0.01, 1.9)


a_exp = 1 / np.sqrt(3)
kernels = {   # all have unit variance per axis
    "Gaussian": (lambda r: np.exp(-r * r / 2) / (2 * np.pi), 12.0),
    "uniform disk": (lambda r: 1 / (4 * np.pi), 2.0),
    "exponential": (lambda r: np.exp(-r / a_exp) / (2 * np.pi * a_exp**2),
                    25.0),
}
shape = {}
for name, (kernel, r_max) in kernels.items():
    total = quad(lambda r: 2 * np.pi * r * kernel(r), 0, r_max)[0]
    variance = quad(lambda r: np.pi * r**3 * kernel(r), 0, r_max)[0]
    assert abs(total - 1) < 1e-6 and abs(variance - 1) < 1e-6
    w80 = kernel_width(0.10, kernel, r_max)
    w50 = kernel_width(0.25, kernel, r_max)
    shape[name] = (w80, w80 / w50)
assert abs(shape["Gaussian"][0] - factor) < 1e-6
assert abs(shape["Gaussian"][1] - z90 / norm.ppf(0.75)) < 1e-6

# Explicit line pattern, periodic die, full two-dimensional convolution
n = 480
cell = 2 * block_width / n
index = np.arange(n)
x_map = (index + 0.5) * cell - block_width
cells_per_pitch = round(pitch / cell)
centre = index % cells_per_pitch == cells_per_pitch // 2
row = np.where(x_map < 0, centre, ~centre).astype(float)
assert abs(row[x_map < 0].mean() - rho_low) < 1e-12
assert abs(row[x_map > 0].mean() - rho_high) < 1e-12
layout = np.tile(row, (n, 1))
offset = np.fft.fftfreq(n) * n * cell
kernel_2d = np.exp(-(offset[:, None]**2 + offset[None, :]**2)
                   / (2 * sigma**2)) * cell**2 / (2 * np.pi * sigma**2)
rho_map = np.fft.ifft2(np.fft.fft2(layout) * np.fft.fft2(kernel_2d)).real


def width_between(x, profile, low, high):
    ends = np.interp([low + 0.1 * (high - low), low + 0.9 * (high - low)],
                     profile, x)
    return ends[1] - ends[0], ends.mean()


near = np.abs(x_map) < 4
map_width, _ = width_between(x_map[near], rho_map[n // 2][near],
                             rho_low, rho_high)
assert abs(map_width - width) < 0.01      # finite pitch and grid
expected = rho_low + (rho_high - rho_low) * norm.cdf(x_map[near] / sigma)
map_error = np.max(np.abs(rho_map[n // 2][near] - expected))
assert map_error < 1e-3                  # finite pitch and block width

# Scan crossing the boundary at an angle to its normal
angle = np.radians(scan_angle_deg)
s = np.linspace(-4.2, 4.2, 1681)
coords = [(s * np.sin(angle) + block_width) / cell - 0.5,
          (s * np.cos(angle) + block_width) / cell - 0.5]
oblique = map_coordinates(rho_map, coords, order=1)
oblique_width, _ = width_between(s, oblique, rho_low, rho_high)
assert abs(oblique_width - width / np.cos(angle)) < 0.01


# Alternating blocks of finite width, plateaus taken at block centres
def block_response(x, block):
    k = np.arange(1, 400, 2)
    return 0.5 + np.sum(2 / (np.pi * k) * np.sin(k * np.pi * x / block)
                        * np.exp(-(k * np.pi * sigma / block)**2 / 2))


m = np.arange(-20, 21)
direct = np.sum(norm.cdf((0.7 - 8 * m) / sigma)
                - norm.cdf((0.7 - 4 - 8 * m) / sigma))
assert abs(direct - block_response(0.7, 4.0)) < 1e-10
block_sigma = {}
for block in (12.0, 6.0, 4.0):
    low = block_response(-block / 2, block)
    high = block_response(block / 2, block)
    ends = [brentq(lambda x: block_response(x, block)
                   - low - q * (high - low), -block / 2, block / 2)
            for q in (0.1, 0.9)]
    block_sigma[block] = (ends[1] - ends[0]) / factor


# Time-stepped polishing of raised and recessed surfaces
def polish(density, duration, contact, levelling=np.inf, dt=0.001):
    up = np.full_like(density, z_start)
    down = up - step0
    for _ in range(round(duration / dt)):
        share = np.minimum((up - down) / contact, 1.0)
        load = 1 + (up - up.mean()) / levelling
        up = up - blanket_rate * load * dt * (
            1 + (1 - density) / density * share)
        down = down - blanket_rate * load * dt * (1 - share)
    return up


x = np.linspace(-8, 8, 1601)
density = rho_low + (rho_high - rho_low) * norm.cdf(x / sigma)
final = polish(density, polish_time, 10.0)
closed = z_start - blanket_rate * polish_time - (1 - density) * step0
assert np.max(np.abs(final - closed)) < 1e-3
final_width, _ = width_between(x, final, final[0], final[-1])
assert abs(final_width - width) < 0.002

early = polish(density, early_time, 10.0)
early_width, early_mid = width_between(x, early, early[0], early[-1])
inverse = 1 / rho_low - np.array([0.1, 0.9]) * (1 / rho_low - 1 / rho_high)
early_x = sigma * norm.ppf((1 / inverse - rho_low) / (rho_high - rho_low))
assert abs(early_width - (early_x[1] - early_x[0])) < 0.003
assert early_width < width - 0.05

soft = polish(density, polish_time, contact_height)
soft_width, _ = width_between(x, soft, soft[0], soft[-1])
level = polish(density, polish_time, 10.0, levelling_height)
level_width, _ = width_between(x, level, level[0], level[-1])

# Plateau thicknesses, reading levels and error propagation
z_low, z_high = [z_start - blanket_rate * polish_time - (1 - r) * step0
                 for r in (rho_low, rho_high)]
span = z_high - z_low
level10, level90 = z_low + 0.1 * span, z_low + 0.9 * span
slope = span * norm.pdf(z90) / sigma
position_error = thickness_noise / slope
sigma_error = np.sqrt(2) * position_error / factor
rng = np.random.default_rng(7)
noise = rng.normal(0, thickness_noise, (2, 40000))
sampled = (np.interp(level90 + noise[0], final, x)
           - np.interp(level10 + noise[1], final, x)) / factor
assert abs(sampled.std() / sigma_error - 1) < 0.04  # curvature, sampling


def report(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


report("Low layout density", rho_low, digits=2)
report("High layout density", rho_high, digits=2)
report("Initial step height", step0, "nm", 0)
report("Starting thickness", z_start, "nm", 0)
report("Blanket removal rate", blanket_rate, "nm/min", 0)
report("Polish time", polish_time, "min", 1)
report("Clearing time, low density", rho_low * step0 / blanket_rate, "min", 2)
report("Clearing time, high density", rho_high * step0 / blanket_rate,
       "min", 2)
report("Plateau thickness, low density", z_low, "nm", 1)
report("Plateau thickness, high density", z_high, "nm", 1)
report("10 percent thickness level", level10, "nm", 1)
report("90 percent thickness level", level90, "nm", 1)
report("Position read at 10 percent", x10_read, "mm", 2)
report("Position read at 90 percent", x90_read, "mm", 2)
report("Normal quantile at 0.9", z90)
report("Width factor W/sigma", factor)
report("Transition width W", width, "mm", 2)
report("RESULT sigma", sigma, "mm")
report("RESULT sigma", sigma * 1000, "um", 0)
report("Sigma with rounded factor 2.56", width / 2.56, "mm")
report("Boundary position", boundary, "mm", 2)
report("Width from 2D line-pattern convolution", map_width, "mm")
report("Line pitch in that pattern", pitch, "mm", 2)
report("Largest density error in that pattern", map_error, digits=5)
report("Width from time-stepped polishing", final_width, "mm")
for name, (w80, ratio) in shape.items():
    report(f"{name} kernel, W/sigma", w80)
    report(f"{name} kernel, (10-90)/(25-75) ratio", ratio)
for block, value in block_sigma.items():
    report(f"Apparent sigma, blocks {block:.0f} mm wide", value, "mm")
report("Oblique scan angle from normal", scan_angle_deg, "degrees", 0)
report("Apparent sigma, oblique scan", oblique_width / factor, "mm")
report("Pad contact height (rough)", contact_height, "nm", 0)
report("Apparent sigma, gradual contact", soft_width / factor, "mm")
report("Levelling height (rough)", levelling_height, "nm", 0)
report("Apparent sigma, with levelling", level_width / factor, "mm")
report("Thickness span left with levelling", level[-1] - level[0], "nm", 1)
report("Early stop time", early_time, "min", 1)
report("Early-stop thickness width", early_width, "mm", 3)
report("Apparent sigma, early stop", early_width / factor, "mm", 3)
report("Early-stop midpoint shift", early_mid, "mm", 3)
report("Thickness noise per crossing", thickness_noise, "nm", 1)
report("Thickness slope at crossings", slope, "nm/mm", 2)
report("Position error per crossing", position_error, "mm")
report("Sigma error, formula", sigma_error, "mm")
report("Sigma error, random sampling", sampled.std(), "mm")
print("ALL CHECKS PASSED")
```

It prints:

```
Low layout density: 0.20
High layout density: 0.80
Initial step height: 800 nm
Starting thickness: 2000 nm
Blanket removal rate: 200 nm/min
Polish time: 4.0 min
Clearing time, low density: 0.80 min
Clearing time, high density: 3.20 min
Plateau thickness, low density: 560.0 nm
Plateau thickness, high density: 1040.0 nm
10 percent thickness level: 608.0 nm
90 percent thickness level: 992.0 nm
Position read at 10 percent: 7.95 mm
Position read at 90 percent: 12.05 mm
Normal quantile at 0.9: 1.2816
Width factor W/sigma: 2.5631
Transition width W: 4.10 mm
RESULT sigma: 1.5996 mm
RESULT sigma: 1600 um
Sigma with rounded factor 2.56: 1.6016 mm
Boundary position: 10.00 mm
Width from 2D line-pattern convolution: 4.1030 mm
Line pitch in that pattern: 0.25 mm
Largest density error in that pattern: 0.00009
Width from time-stepped polishing: 4.1000 mm
Gaussian kernel, W/sigma: 2.5631
Gaussian kernel, (10-90)/(25-75) ratio: 1.9000
uniform disk kernel, W/sigma: 2.7482
uniform disk kernel, (10-90)/(25-75) ratio: 1.7007
exponential kernel, W/sigma: 2.3545
exponential kernel, (10-90)/(25-75) ratio: 2.1663
Apparent sigma, blocks 12 mm wide: 1.5986 mm
Apparent sigma, blocks 6 mm wide: 1.3205 mm
Apparent sigma, blocks 4 mm wide: 0.9201 mm
Oblique scan angle from normal: 20 degrees
Apparent sigma, oblique scan: 1.7035 mm
Pad contact height (rough): 100 nm
Apparent sigma, gradual contact: 1.6013 mm
Levelling height (rough): 5000 nm
Apparent sigma, with levelling: 1.5986 mm
Thickness span left with levelling: 409.3 nm
Early stop time: 0.6 min
Early-stop thickness width: 3.885 mm
Apparent sigma, early stop: 1.516 mm
Early-stop midpoint shift: -1.139 mm
Thickness noise per crossing: 5.0 nm
Thickness slope at crossings: 52.66 nm/mm
Position error per crossing: 0.0949 mm
Sigma error, formula: 0.0524 mm
Sigma error, random sampling: 0.0529 mm
ALL CHECKS PASSED
```
